Why no global hybrid gets both fractional charge and fractional spin right

Anyone who stretches a bond with a global hybrid functional has to choose the fraction a of exact exchange, and two kinds of bond pull the choice in opposite directions. A stretched one-electron bond, as in H₂⁺, comes out too low in energy when a is small. A stretched two-electron bond held in a singlet, as in H₂, comes out too high, and more so as a grows. The decision is whether to search for an a that serves both, or to accept that the search must fail and change method. The hydrogen atom with fractional spin occupations settles this. The bare statement that no global hybrid satisfies both conditions needs a qualification, and it splits into two results. The first concerns the two conditions taken separately and holds whenever a computable quantity U is positive. The second concerns the whole energy surface and holds for any functional that is differentiable in the occupations.

Hartree atomic units are used, with a fixed point nucleus and no relativity.

**The exact surface**

Let the atom hold on average nα electrons of spin up and nβ of spin down, each between 0 and 1, with N = nα + nβ. The exact energy is defined as the lowest ensemble average Σ wᵢEᵢ over states with at most two electrons, with wᵢ ≥ 0, Σ wᵢ = 1 and the prescribed mean occupations. Let E₁ be the ground energy of H, the same for both spins, and E₂ the lowest energy with one electron of each spin. Every singlet and every triplet has a component with one electron of each spin, so no two-electron state lies below E₂.

The two-electron Hamiltonian is h(1) + h(2) + 1/r₁₂. Each h has expectation at least E₁, and the repulsion has positive expectation in the bound ground state, so

E₂ − 2E₁ > 0.

If a function L(N) linear in N satisfies L(Nᵢ) ≤ Eᵢ for every state, then Σ wᵢEᵢ ≥ Σ wᵢL(Nᵢ) = L(N), and L is a lower bound. Two such functions exist. L₁ = N E₁ equals 0 at N = 0, equals E₁ at N = 1, and equals 2E₁ < E₂ at N = 2. L₂ = E₁ + (N − 1)(E₂ − E₁) equals 2E₁ − E₂ < 0 at N = 0, equals E₁ at N = 1, and equals E₂ at N = 2. Both bounds are reached. For N ≤ 1, weights nα, nβ and 1 − N on H↑, H↓ and the bare proton give N E₁. For N ≥ 1, weights 1 − nβ, 1 − nα and N − 1 on H↑, H↓ and H⁻ add up to 2 − N + N − 1 = 1, give a mean up occupation 1 − nβ + N − 1 = nα (and likewise nβ), and give the energy (2 − N)E₁ + (N − 1)E₂ = L₂. Therefore

E_exact = N E₁ for N ≤ 1,
E_exact = E₁ + (N − 1)(E₂ − E₁) for N ≥ 1.

These are two flat planes meeting along the seam nα + nβ = 1. With I = −E₁ and A = E₁ − E₂ the slopes in N are −I and −A, and the slope jumps upward by I − A = E₂ − 2E₁ > 0 at every point of the seam. Full configuration interaction in the aug-cc-pVQZ basis gives E₁ = −0.49995 and E₂ = −0.52714, so I − A = −0.52714 + 2(0.49995) = 0.47276 hartree, or 12.86 eV. This reference leaves out basis completeness, relativity and nuclear motion. The basis error is about 0.0005 hartree: near the basis limit E₂ = −0.5277, A = 0.0277 and I − A = 0.4723 hartree, or 12.85 eV, so the last two digits of the aug-cc-pVQZ values of E₂, A and I − A are not converged. Being variational and below −1/2, it shows that H⁻ is bound. The two-plane formula was tested by solving the ensemble minimisation as a linear program at random occupations.

Two conditions are read off the lower plane. The fractional-charge condition is linearity along the edge nβ = 0, and the fractional-spin condition is constancy along the seam. For an approximate surface E(nα, nβ) the errors are measured against the functional's own energy of the neutral atom:

Δ_FC(n) = E(n, 0) − n E(1, 0),
Δ_FS(x) = E(x, 1 − x) − E(1, 0).

Without an argument, both symbols refer to the value 1/2.

**The hybrid energy at fractional occupation**

The convention is one normalised real orbital φσ per spin, with density matrix γσ(r, r′) = nσ φσ(r) φσ(r′) and density ρσ = nσ φσ². A global hybrid has Exc = a Ex^HF + (1 − a) Ex^sl + Ec, with a constant and Ex^sl and Ec semilocal. Define hσ = ⟨φσ| −½∇² − Z/r |φσ⟩ and Jσσ′ = ∫∫ φσ²(r) φσ′²(r′)/|r − r′|. Expanding the square of ρα + ρβ in the Hartree energy gives

½∫∫ ρρ/|r − r′| = ½nα²Jαα + ½nβ²Jββ + nαnβJαβ,

where the two cross terms cancel the factor ½. The exact-exchange energy is −½ Σσ ∫∫ γσ(r, r′)²/|r − r′|, and γσ² = nσ² φσ²(r) φσ²(r′), so it equals −½ Σσ nσ²Jσσ. Collecting terms,

F(nα, nβ; φ) = Σσ [nσhσ + ½(1 − a)nσ²Jσσ] + nαnβJαβ + (1 − a)Ex^sl[ρα, ρβ] + Ec[ρα, ρβ],

and the surface is E(nα, nβ) = min over φ of F.

Exchange acts between like spins, and semilocal exchange functionals are built to respect this through the spin-scaling relation Ex[ρα, ρβ] = ½Ex[2ρα] + ½Ex[2ρβ], where the single-argument form is the unpolarised functional and vanishes for zero density. Setting either spin density to zero and adding the two results gives

Ex^sl[ρα, ρβ] = Ex^sl[ρα, 0] + Ex^sl[0, ρβ].

For Slater, B88, PBE and TPSS exchange on non-spherical test orbitals the residual of this relation was 8×10⁻¹³ hartree, while VWN5, PBE and LYP correlation were tested not to separate. Subtract from F the energies of the two spins taken alone with the same orbitals. The bracketed sum cancels term by term and the semilocal exchange cancels by the relation above. Since the functional does not distinguish up from down, F(0, n; φ) = F(n, 0; φ), and

F(nα, nβ; φα, φβ) = F(nα, 0; φα) + F(nβ, 0; φβ) + U,
U = nαnβJαβ + ΔEc,
ΔEc = Ec[ρα, ρβ] − Ec[ρα, 0] − Ec[0, ρβ].

At fixed orbitals U does not contain a. It is the mean-field repulsion between the up fraction and the down fraction, reduced by the opposite-spin correlation. In the exact ensemble below the seam the up and down electrons are never present together, since the weight of H⁻ is zero, so this interaction is absent. A hybrid can remove it through ΔEc and not through exchange of either kind.

**The solvable model: a frozen 1s orbital**

Fix both orbitals to the hydrogenic 1s function, with ρ = (Z³/π) e^(−2Zr). The charge inside radius r is q(r) = 1 − e^(−2Zr)(1 + 2Zr + 2Z²r²), whose derivative is 4Z³r²e^(−2Zr) = 4πr²ρ and which vanishes at r = 0. A spherical shell inside r acts as a point charge, and each pair of shells is counted once with either member outside, so

J = 2∫ 4πr²ρ q(r)/r dr = 8Z³∫ r e^(−2Zr) dr − 8Z³∫ (r + 2Zr² + 2Z²r³) e^(−4Zr) dr.

With ∫ rᵏe^(−br) dr = k!/b^(k+1), the first term is 8Z³/(4Z²) = 2Z, and the second integral is (1/16 + 4/64 + 12/256)/Z² = 11/(64Z²), which contributes 11Z/8. Hence J = 2Z − 11Z/8 = 5Z/8, and the repulsion at (½, ½) is J/4 = 5Z/32, or 0.15625 for hydrogen.

In the frozen model the edge energy is F(n, 0) = nh + ½(1 − a)n²J + (1 − a)Ex^sl[nρ, 0] + Ec[nρ, 0]. In F(½, 0) − ½F(1, 0) the h terms cancel and the J terms give (1 − a)(1/8 − 1/4)J, so

Δ_FC = (1 − a)d + c,
d = −J/8 + Ex^sl[ρ/2, 0] − ½Ex^sl[ρ, 0],
c = Ec[ρ/2, 0] − ½Ec[ρ, 0].

For the seam, F(½, ½) = 2F(½, 0) + U, and subtracting F(1, 0) gives

Δ_FS = 2Δ_FC + U.

As a varies, the point (Δ_FC, Δ_FS) slides along a straight line of slope 2 that passes a height U above the origin. The two conditions together require the point to be at the origin, and the line contains the origin if and only if U = 0. For PBE correlation on the hydrogen 1s density ΔEc = −0.01109, so U = 0.15625 − 0.01109 = 0.14516 hartree. Evaluating the full energy expression at three values of a between 0 and 1 returned this number each time, as a test.

**Relaxed orbitals and the first result**

With relaxation, define the interaction on the true surface,

W(x) = E(x, 1 − x) − E(x, 0) − E(1 − x, 0).

The definitions give E(x, 0) = Δ_FC(x) + xE(1, 0) and E(1 − x, 0) = Δ_FC(1 − x) + (1 − x)E(1, 0), whose sum contains E(1, 0) once. Substituting,

Δ_FS(x) = Δ_FC(x) + Δ_FC(1 − x) + W(x).

This is an identity, and its content lies in the bounds on W. Write y = 1 − x and let φ* be the pair of orbitals that minimises F at (x, y). Each single-spin energy evaluated with φ* is at least its own minimum, so

E(x, y) = F(x, 0; φα*) + F(y, 0; φβ*) + U[φ*] ≥ E(x, 0) + E(y, 0) + U[φ*].

Let χ be the pair that minimises the two edge problems separately. Used as a trial at (x, y), it gives

E(x, y) ≤ F(x, y; χ) = E(x, 0) + E(y, 0) + U[χ].

Together,

U[φ*] ≤ W(x) ≤ U[χ].

Nothing here assumes φα* = φβ* or spherical symmetry. It assumes that the minimisers exist.

The first result follows. If both conditions hold, then Δ_FS(x), Δ_FC(x) and Δ_FC(1 − x) vanish, so W(x) = 0 and U[φ*] ≤ 0. A hybrid with U[φ*] > 0 at some seam point therefore violates at least one condition. At x = ½, W = Δ_FS − 2Δ_FC ≤ |Δ_FS| + 2|Δ_FC|, so the larger of the two magnitudes is at least W/3.

The limit a = 1 without correlation is Hartree–Fock, where F(n, 0) = nh. The minimiser is the 1s orbital for every n, Δ_FC is zero, and Δ_FS = W. Since ΔEc = 0 and Jαβ > 0, the condition U > 0 holds identically, and the upper bound is 5/32. The computed W = 0.14229 lies between 0.12822 and 0.15625. The same holds for any exchange-only hybrid: U = xyJαβ > 0 for every a, with no numerical input.

With correlation, U > 0 is a statement of size that has to be checked. For the frozen 1s density of charge Z, in hartree:

Z = 1: J/4 = 0.15625, ΔEc = −0.0215 (VWN5), −0.0111 (PBE), −0.0136 (LYP)
Z = 10: J/4 = 1.5625, ΔEc = −0.0496, −0.0129, −0.0062
Z = 10000: J/4 = 1562.5, ΔEc = −0.1538, −0.0126, −0.0046

The large Z are formal points of the nonrelativistic model. The local-density behaviour follows from the high-density form built into VWN5, where the correlation energy per electron is c₀ ln r_s plus a constant, c₀ = (1 − ln 2)/π², for the unpolarised gas, with half that coefficient for the polarised gas. Scaling the orbital sends r_s to r_s/Z at corresponding points, so ln r_s shifts by −ln Z. The term Ec[ρ/2, ρ/2] holds one unpolarised electron and shifts by −c₀ ln Z. The two subtracted terms hold half a polarised electron each and shift ΔEc by +2·½·(c₀/2) ln Z. To leading order at large Z,

ΔEc = −(c₀/2) ln Z + constant,

which is −0.03579 per decade, tested against the computed −0.03568 between Z = 1000 and 10000. The PBE value was tested to level off over that decade, where it moves from −0.01264 to −0.01262. The LYP values are not monotonic in Z: they shrink to about −0.001 near Z = 100, read −0.0031 at Z = 1000, and approach slowly a finite high-density limit of −0.0052, so they remain far below J/4 in magnitude.

One could multiply the correlation functional by c* = (J/4)/|ΔEc| to force U = 0 in the frozen model. For PBE c* = 0.15625/0.01109 = 14.1 at Z = 1, 25.5 at Z = 2 and 120.7 at Z = 10, and c* was tested to increase over the five values of Z for all three functionals. A constant chosen for one ion fails for the others. This does not prove U > 0 for every conceivable semilocal form. A correlation functional whose ΔEc scaled linearly with Z, as exchange does, would escape the scaling argument, and for such a form the second result is the one that applies.

**Hydrogen, computed**

The surface was obtained by direct minimisation of F in 16 even-tempered s Gaussians with exponents from 0.02 to 2738 bohr⁻², which give −0.500000 for the bare one-electron problem. The PBE0 energies were tested against an independent self-consistent code at two occupations. An s basis forbids non-spherical solutions, so Hartree–Fock and PBE0 were also minimised in aug-cc-pVTZ at (½, ½) and (½, 0) from one start distorted oppositely for the two spins. The energies matched those from the spherical start to 2×10⁻¹⁴ hartree, which is evidence against a nearby lower solution and not a global search.

For PBE0, a = ¼, the energies are E(1, 0) = −0.50132, 2E(½, 0) = −0.57989 and E(½, ½) = −0.43611. Then

2Δ_FC = −0.57989 + 0.50132 = −0.07857,
Δ_FS = −0.43611 + 0.50132 = 0.06521,
W = −0.43611 + 0.57989 = 0.14378.

The seam orbital gives U[φ*] = 0.14116 − 0.01045 = 0.13071 and the edge orbital gives U[χ] = 0.16815 − 0.01128 = 0.15687, which bracket W. Correlation cancels less than a tenth of the repulsion in both. At x = ¾ the bracket is 0.09602 ≤ 0.10681 ≤ 0.11640. The family with PBE exchange and correlation reads, in hartree:

a = 0: Δ_FC = −0.0532, Δ_FS = 0.0411, W = 0.1475
a = ¼: Δ_FC = −0.0393, Δ_FS = 0.0652, W = 0.1438
a = ½: Δ_FC = −0.0256, Δ_FS = 0.0889, W = 0.1400
a = ¾: Δ_FC = −0.0121, Δ_FS = 0.1121, W = 0.1363
a = 1: Δ_FC = 0.0011, Δ_FS = 0.1347, W = 0.1326

W drifts by about a tenth of its value across the range. Since a drops out at fixed orbitals, the drift comes from orbital relaxation. The small positive Δ_FC at a = 1 comes from correlation, because there F(n, 0) = nh + Ec[nρ, 0] and the first term alone gives zero. Root finding puts Δ_FC = 0 at a = 0.979, where Δ_FS = 0.13287 hartree = 3.62 eV, and Δ_FS = 0 at a = −0.415, a negative fraction, where Δ_FC = −0.07686 hartree = −2.09 eV. These roots zero the errors at the midpoints alone, which is weaker than the conditions.

The other ingredients tried give the same picture. BHandHLYP has W = 0.1373, B3LYP with VWN5 as its local correlation has W = 0.1405, and a half-and-half mixture of exact and Slater exchange with VWN5 has W = 0.1287. The bracket with a positive lower end was tested for all nine functionals. The smallest W among them is 0.12871 hartree = 3.50 eV, so for each of them the larger midpoint error is at least 0.0429 hartree, a floor that none of the nine reaches.

The PBE0 surface minus the two planes through its own E(1, 0) and E(1, 1) shows the shape. Along the edge nβ = 0 it sags by −0.0267, −0.0393 and −0.0306 at nα = ¼, ½, ¾. Along the seam it rises to 0.0495 at (¾, ¼) and 0.0652 at (½, ½), and the identity reproduces the first as −0.0267 − 0.0306 + 0.1068 = 0.0495. Along nα = nβ the deviation runs −0.0158, 0.0652, −0.0018 at occupations ¼, ½, ¾, a ridge on the seam. The part with N > 1 carries a caveat. At (1, 1) PBE0 gives −0.52415 with an occupied eigenvalue of +0.031, and (1, ¾) also has a positive eigenvalue. An orbital with positive eigenvalue is held by the finite basis, and because the upper plane is anchored at E(1, 1), every entry above the seam depends on the basis through it. With s exponents extended down to 0.0002 bohr⁻², E(1, 1) falls to −0.5261 with equal orbitals and to −0.5289 with different orbitals for the two spins, which moves the plane at (¾, ¾) by 0.001 to 0.002 hartree, comparable with the entry −0.0018 itself. The first result uses N ≤ 1 alone.

**The missing kink and the second result**

The height of the ridge depends on W, but the downward crease that the deviation has across the seam has a structural cause that does not depend on the size of U: the reference planes have an upward kink there and the hybrid surface cannot. Take a seam point n* inside the square, suppose a minimiser φ* exists there, and move along nσ = nσ* + t/2, so that N = 1 + t. Let g(t) be E on this line and f(t) be F with the orbitals frozen at φ*. The Hartree and exact-exchange parts of f are polynomials in t. The semilocal parts are integrals of an energy density whose arguments are multiplied by nα and nβ, both positive, and they are assumed differentiable in t. The variational principle gives g(t) ≤ f(t) with g(0) = f(0), so g(t) − g(0) ≤ f(t) − f(0). Suppose g has one-sided slopes s₊ and s₋ at t = 0, as it would if it were two planes. Dividing by t > 0 and letting t → 0 gives s₊ ≤ f′(0). Dividing by t < 0 reverses the inequality and gives s₋ ≥ f′(0). Hence

s₊ − s₋ ≤ 0.

The exact surface has s₊ − s₋ = I − A > 0. No global hybrid, for any a and any differentiable semilocal parts, reproduces the flat plane across the interior of the seam. Minimising over orbitals can produce a downward kink where two solutions cross, and cannot produce an upward one.

Where g is differentiable, s₊ = s₋ forces g′(0) = f′(0), and ∂F/∂nσ at fixed orbitals is ⟨φσ|F̂σ|φσ⟩ = εσ, with F̂σ the generalised Kohn–Sham operator. This is Janak's theorem, here dE/dN = (εα + εβ)/2. For PBE0 at (½, ½) the central difference is −0.24185 and the mean eigenvalue −0.24184. The single slope lies between the reference slopes −0.49995 and −0.02719. The difference of right and left finite slopes, [g(δ) + g(−δ) − 2g(0)]/δ, tends to the jump if there is a kink and equals g″(0)δ to leading order if g is smooth. It is 0.01474 for δ = 0.04 and 0.00737 for δ = 0.02, halving with the step as tested, where the reference has 0.47276 for any step. The hybrid has a curvature 0.01474/0.04 ≈ 0.37 hartree in place of the kink.

The reach of the two results differs. The first uses spin separation of exchange, so it carries over unchanged to range-separated hybrids with spin-separable exchange, with the same U. Its derivation does not carry over in general to a local hybrid whose mixing function depends on both spin densities, since exchange then need not separate. The second covers both cases as long as F is differentiable in the occupations. It says nothing at the corners (1, 0) and (0, 1), where no two-sided path at positive nα and nβ inside the square exists, and nothing about a functional that depends non-smoothly on the occupations or a different extension to fractional occupation.

**Back to the stretched bonds**

Let A and B be spherical atomic orbitals on protons a distance R apart with negligible overlap, and φ = (A + B)/√2, so φ² = ½A² + ½B². For H₂⁺ each atom carries (½, 0), and the on-site terms add to 2E(½, 0), the semilocal parts being additive over separated densities. The cross terms are +1/R between protons, 2(−½/R) between each half electron and the far proton, +(½)(½)/R from the Hartree energy, and −a times that last term from exact exchange, which for one orbital is minus the Hartree energy. For spin-restricted H₂ both spins occupy φ and each atom carries (½, ½). The Coulomb cross terms are +1/R − 2/R + 1/R = 0, and each spin contributes −a/(4R) from exchange. So

E(H₂⁺) = 2E(½, 0) + (1 − a)/(4R),
E(H₂, restricted) = 2E(½, ½) − a/(2R).

At R = 25 bohr PBE0 gives −0.57989 + 0.00750 = −0.57239 and −0.87223 − 0.00500 = −0.87723, matching the molecular energies evaluated with this orbital, which omits polarisation of one atom by the other. As R → ∞ the errors relative to the functional's own limits E(1, 0) and 2E(1, 0) are 2Δ_FC = −0.07857 hartree = −2.14 eV and 2Δ_FS = 0.13042 hartree = 3.55 eV. The numerical check printed below lists the values obtained with aug-cc-pVQZ, the 16 s Gaussians and the five tabulated Z.

The sign of an error decides whether symmetry breaking can hide it. When Δ_FS > 0, placing up spin on A and down spin on B lowers H₂ to 2E(1, 0). That determinant is an equal mixture of the singlet and the M = 0 triplet, with ⟨S²⟩ = ½·0 + ½·2 = 1. It moves each atom to a corner of the square and leaves the seam as it was. When Δ_FC < 0 the delocalised H₂⁺ lies below the localised one at large R, although the two become degenerate in the exact limit, so the minimisation ends at or below this too-low energy and no broken solution helps. At a = 0.979 in the PBE family the symmetric H₂⁺ solution tends to E(1, 0) and the spin-unrestricted H₂ determinant to 2E(1, 0), the functional's own atomic limits, the latter at the price of spin purity; other splittings (x, 1 − x) of the H₂⁺ charge, whose error is Δ_FC(x) + Δ_FC(1 − x), were not examined at this a. A spin-restricted hybrid calculation, with both spins in φ so that the stretched singlet stays a pure spin state, keeps as R → ∞ an error of 2Δ_FS = 2(2Δ_FC + W), and tuning a lowers it at fixed orbitals only by lowering Δ_FC, which in the PBE family is negative for a below about 0.98 and then moves further from zero.

Computed values

```
FCI/aug-cc-pVQZ: E(H)=-0.49995 E(H- singlet)=-0.52714 lowest triplet=-0.44964 Ha
I=0.49995 A=0.02719 kink I-A=0.47276 Ha = 12.86 eV
basis: 16 s Gaussians, exponents 0.02..2738 1/bohr^2; E(H)=-0.500000 Ha
exchange spin-separation residual 8e-13 Ha; broken vs spherical start 2e-14 Ha
1s orbital: Z, J/4, dEc VWN5, dEc PBE, dEc LYP (Ha), c* = (J/4)/|dEc| for PBE
      1    0.15625  -0.02146  -0.01109  -0.01361      14.1
      2    0.31250  -0.02899  -0.01224  -0.01339      25.5
     10    1.56250  -0.04957  -0.01294  -0.00615     120.7
   1000  156.25000  -0.11814  -0.01264  -0.00306   12363.0
  10000 1562.50000  -0.15383  -0.01262  -0.00456  123806.2
VWN5 dEc change per decade of Z: -0.03568 Ha, log law -0.03579 Ha
frozen 1s PBE hybrids, any a: U = 0.14516 Ha
functional      a    E(1,0)     dFC      dFS     U_low     W      U_high (Ha)
PBE hybrid   0.00  -0.49999 -0.05323  0.04106  0.13440  0.14752  0.16065
PBE hybrid   0.25  -0.50132 -0.03928  0.06521  0.13071  0.14378  0.15687
PBE hybrid   0.50  -0.50278 -0.02558  0.08888  0.12702  0.14004  0.15309
PBE hybrid   0.75  -0.50434 -0.01212  0.11205  0.12333  0.13630  0.14931
PBE hybrid   1.00  -0.50601  0.00108  0.13473  0.11964  0.13257  0.14554
HF           1.00  -0.50000  0.00000  0.14229  0.12822  0.14229  0.15625
BHandHLYP    0.50  -0.49878 -0.02691  0.08343  0.12388  0.13725  0.15075
Slater-VWN5  0.50  -0.50005 -0.02444  0.07983  0.11677  0.12871  0.14070
B3LYP(VWN5)  0.20  -0.49906 -0.04317  0.05413  0.12728  0.14047  0.15375
smallest W = 0.12871 Ha = 3.50 eV; W/3 = 0.04290 Ha
PBE0: E(1/2,0)=-0.28995 E(1/2,1/2)=-0.43611 Ha
PBE0 seam orbital J/4=0.14116 dEc=-0.01045; edge orbital J/4=0.16815 dEc=-0.01128 Ha
PBE0 x=3/4: U_low=0.09602 W=0.10681 U_high=0.11640 Ha
dFC=0 at a=0.979: dFS=0.13287 Ha = 3.62 eV
dFS=0 at a=-0.415: dFC=-0.07686 Ha = -2.09 eV
PBE0 E(1,1)=-0.52415 Ha, its eigenvalue 0.03109 Ha
PBE0 minus plane (Ha); columns na = 0, 1/4, 1/2, 3/4, 1; * positive eigenvalue
  nb=0.00   0.0000   -0.0267   -0.0393   -0.0306    0.0000 
  nb=0.25  -0.0267   -0.0158    0.0078    0.0495   -0.0104 
  nb=0.50  -0.0393    0.0078    0.0652    0.0180   -0.0151 
  nb=0.75  -0.0306    0.0495    0.0180   -0.0018   -0.0112*
  nb=1.00   0.0000   -0.0104   -0.0151   -0.0112*   0.0000*
PBE0 slope jump: 0.01474 (step 0.04), 0.00737 (step 0.02) Ha
PBE0 dE/dN at (1/2,1/2): -0.24185 Ha, mean eigenvalue -0.24184 Ha
H2+ R=25 bohr PBE0: E=-0.57239, 2E(atom)=-0.57989, tail=0.00750 Ha
H2 restricted R=25 bohr PBE0: E=-0.87723, 2E(atom)=-0.87223, tail=-0.00500 Ha
PBE0 dissociation errors: 2dFC=-0.07857 Ha = -2.14 eV, 2dFS=0.13042 Ha = 3.55 eV
```
